# Unitarity of the Green-function scattering matrix from the Dyson equation

## A. One level, two leads

Take one level at energy $\varepsilon$, coupled to a left and a right lead with constant broadenings $\Gamma_L$ and $\Gamma_R$. Put $\Gamma=\Gamma_L+\Gamma_R$ and $x=E-\varepsilon$. The retarded Green function is $G=1/(x+i\Gamma/2)$, and

$$S=-1+i\Gamma^{1/2}G\,\Gamma^{1/2}=\frac{-x-i\Gamma/2+i\Gamma}{x+i\Gamma/2}=-\frac{x-i\Gamma/2}{x+i\Gamma/2}.$$

Numerator and denominator are complex conjugates, so $|S|=1$. With $\Gamma_L=0.3$ meV, $\Gamma_R=0.1$ meV and $x=0.1$ meV,

$$S=-\frac{0.1-0.2i}{0.1+0.2i}=-\frac{(0.1-0.2i)^2}{0.05}=0.6+0.8i .$$

This number is a pure phase and does not say how much is transmitted. Both leads touch the same orbital, and $S$ has one entry for that orbital. To separate the leads, replace the root $\Gamma^{1/2}$ by the column $W=(\sqrt{\Gamma_L},\sqrt{\Gamma_R})^T$ and form the $2\times2$ matrix $-1+iWGW^\dagger$. Its off-diagonal element gives

$$T=|i\sqrt{\Gamma_R\Gamma_L}\,G|^2=\frac{\Gamma_L\Gamma_R}{x^2+\Gamma^2/4}=\frac{0.03}{0.01+0.04}=0.6,$$

and its diagonal element $-1+i\Gamma_LG$ gives

$$R=\frac{x^2+(\Gamma_R-\Gamma_L)^2/4}{x^2+\Gamma^2/4}=\frac{0.01+0.01}{0.05}=0.4 .$$

Thus $R+T=1$. Both matrices are unitary for the same reason, which is proved next for any number of orbitals and leads.

## B. Statement and conventions

The device has a Hermitian $N\times N$ Hamiltonian $H$ in an orthonormal basis, and $E$ is real. Lead $\alpha$ is eliminated in favour of a retarded self-energy $\Sigma_\alpha(E)$. Define

$$\Sigma=\sum_\alpha\Sigma_\alpha,\qquad \Gamma_\alpha=i(\Sigma_\alpha-\Sigma_\alpha^\dagger)\ge0,\qquad \Gamma=\sum_\alpha\Gamma_\alpha .$$

The last two definitions give $\Sigma-\Sigma^\dagger=-i\Gamma$. The root $\Gamma^{1/2}$ is the positive semidefinite root of the total. The Green function obeys the Dyson equation

$$(E-H)G=1+\Sigma G. \tag{1}$$

The claim is that

$$S=-1+i\Gamma^{1/2}G\,\Gamma^{1/2}\quad\text{satisfies}\quad S^\dagger S=SS^\dagger=1. \tag{2}$$

$H$ may be complex, so a magnetic field is allowed. The Hermitian part of $\Sigma$, which shifts levels, is arbitrary.

**When $G$ exists.** Write $E-H-\Sigma=A+i\Gamma/2$, with $A=E-H-(\Sigma+\Sigma^\dagger)/2$ Hermitian. If $(A+i\Gamma/2)v=0$, then

$$v^\dagger Av+\tfrac{i}{2}v^\dagger\Gamma v=0 .$$

Both expectation values are real, so each vanishes. Hence $\|\Gamma^{1/2}v\|^2=0$, so $\Gamma v=0$, and then $Av=0$. The inverse therefore fails only when there is a state at $E$ that carries no flux into any lead. Away from the band edges of the leads this is a bound state.

Such states do not spoil unitarity. They satisfy $(A-i\Gamma/2)v=0$ as well, so $A+i\Gamma/2$ maps their orthogonal complement into itself and is invertible there. Since $\Gamma^{1/2}$ annihilates them, $G$ may be taken as the inverse on the complement. An example is a ring of four sites at zero energy with neighbour hopping $-1$, and broadenings 0.8 and 0.5 on two opposite sites. At $E=0$ the antisymmetric combination of the other two sites is such a state. With the pseudo-inverse used for $G$, the computed $S$ was unitary to within $10^{-10}$.

A band edge needs more care, because the state there can extend through the leads. In the uniform chain of section E, $\Gamma$ and $E-H-\Sigma$ both vanish at $ka=0$. The pseudo-inverse then gives total reflection, whereas the limit $ka\to0$ from inside the band gives full transmission. Scattering at a band edge must therefore be found as a limit.

## C. Proof

Multiply (1) from the left by $G^\dagger$:

$$G^\dagger(E-H)G=G^\dagger+G^\dagger\Sigma G. \tag{3}$$

The adjoint of (1) is $G^\dagger(E-H)=1+G^\dagger\Sigma^\dagger$, because $E$ is real and $H$ Hermitian. Multiply it from the right by $G$:

$$G^\dagger(E-H)G=G+G^\dagger\Sigma^\dagger G. \tag{4}$$

The left sides agree. Equating the right sides gives

$$G-G^\dagger=G^\dagger(\Sigma-\Sigma^\dagger)G=-i\,G^\dagger\Gamma G. \tag{5}$$

The bare inverse $(E-H)^{-1}$ was not used, so $E$ may coincide with an eigenvalue of the isolated device.

Now expand the product, using $S^\dagger=-1-i\Gamma^{1/2}G^\dagger\Gamma^{1/2}$:

$$S^\dagger S=1-i\Gamma^{1/2}G\Gamma^{1/2}+i\Gamma^{1/2}G^\dagger\Gamma^{1/2}+\Gamma^{1/2}G^\dagger\Gamma G\Gamma^{1/2}.$$

The last term has the factor $(-i)(i)=1$, and the two inner roots have combined into the total $\Gamma$. Collecting terms,

$$S^\dagger S=1+\Gamma^{1/2}\left[-i(G-G^\dagger)+G^\dagger\Gamma G\right]\Gamma^{1/2}. \tag{6}$$

By (5), $-i(G-G^\dagger)=(-i)(-i)G^\dagger\Gamma G=-G^\dagger\Gamma G$. The bracket vanishes and $S^\dagger S=1$.

For a finite square matrix this already implies $SS^\dagger=1$. The direct route gives a second useful identity. A right inverse of a square matrix is also a left inverse, so $G(E-H)=1+G\Sigma$. Multiplying this by $G^\dagger$ from the right, and multiplying its adjoint by $G$ from the left, gives

$$G^\dagger+G\Sigma G^\dagger=G(E-H)G^\dagger=G+G\Sigma^\dagger G^\dagger,$$

$$G-G^\dagger=-i\,G\Gamma G^\dagger. \tag{7}$$

The expansion of $SS^\dagger$ has the bracket $-i(G-G^\dagger)+G\Gamma G^\dagger$, which vanishes by (7).

## D. Resolving the leads

Stack the separate roots, $W=(\Gamma_1^{1/2};\Gamma_2^{1/2};\dots)$, so that $W^\dagger W=\sum_\alpha\Gamma_\alpha=\Gamma$. Define $\mathcal S=-1+iWGW^\dagger$. The same expansion gives

$$\mathcal S^\dagger\mathcal S=1+W\left[-i(G-G^\dagger)+G^\dagger W^\dagger W G\right]W^\dagger=1 .$$

The block from lead $\beta$ to lead $\alpha$ is

$$\mathcal S_{\alpha\beta}=-\delta_{\alpha\beta}+i\Gamma_\alpha^{1/2}G\,\Gamma_\beta^{1/2}. \tag{8}$$

For $\alpha\neq\beta$, summing the squared moduli of its elements and moving one root around the trace gives the Caroli formula:

$$T_{\alpha\beta}=\mathrm{Tr}\,\mathcal S_{\alpha\beta}^\dagger\mathcal S_{\alpha\beta}=\mathrm{Tr}\,\Gamma_\alpha G\,\Gamma_\beta G^\dagger. \tag{9}$$

If the leads touch separate orbitals, $\Gamma_\alpha\Gamma_\beta=0$ for $\alpha\ne\beta$. Then $\sum_\alpha\Gamma_\alpha^{1/2}$ is positive and squares to $\Gamma$, so it equals $\Gamma^{1/2}$. The blocks of the $N\times N$ matrix $S$ are then the lead blocks (8).

With shared orbitals this can fail. Let $P=\sum_\alpha\Gamma_\alpha^{1/2}$ and use $P$ in place of $\Gamma^{1/2}$. Repeating (6) leaves

$$S_P^\dagger S_P-1=P\,G^\dagger(P^2-\Gamma)G\,P,$$

where $P^2-\Gamma$ is the sum of the cross products $\Gamma_\alpha^{1/2}\Gamma_\beta^{1/2}$.

The unitarity of $S$ and $\mathcal S$, and its failure with $P$, were tested on 20 random complex devices with six orbitals and three overlapping leads, each $\Gamma_\alpha$ having rank two. The largest unitarity error of $S$ and $\mathcal S$, as a spectral norm, was $2.6\times10^{-14}$. With $P$ the smallest error was 1.5.

## E. Why this matrix describes scattering

Let the leads touch separate orbitals. The device amplitude $\psi$ obeys $(E-H)\psi=f$, where $f$ is the term supplied by the lead amplitudes. For a purely outgoing lead wave, $f=\Sigma\psi$; this is what a retarded self-energy means. A purely incoming wave $\phi$ obeys the advanced condition $f=\Sigma^\dagger\phi$. In general the wave at the contacts is $\phi$ plus an outgoing part $\psi-\phi$, and linearity gives

$$(E-H)\psi=\Sigma^\dagger\phi+\Sigma(\psi-\phi).$$

Moving $\Sigma\psi$ to the left and using $\Sigma^\dagger-\Sigma=i\Gamma$,

$$(E-H-\Sigma)\psi=i\Gamma\phi,\qquad \psi=iG\,\Gamma\phi. \tag{10}$$

The outgoing part is $\phi_{\rm out}=\psi-\phi$. At device sites away from the contacts its value does not matter, since $\Gamma^{1/2}$ removes it. Multiplying by $\Gamma^{1/2}$,

$$\Gamma^{1/2}\phi_{\rm out}=\left(-1+i\Gamma^{1/2}G\Gamma^{1/2}\right)\Gamma^{1/2}\phi=S\,\Gamma^{1/2}\phi. \tag{11}$$

The $-1$ subtracts the incoming wave from the total.

The root supplies flux normalization. From $i\hbar\dot\psi=H\psi+f$, the probability entering the device per unit time is $(2/\hbar)\,\mathrm{Im}\,\psi^\dagger f$. For an incoming wave $f=\Sigma^\dagger\phi$, and

$$\frac{2}{\hbar}\,\mathrm{Im}\,\phi^\dagger\Sigma^\dagger\phi=\frac{2}{\hbar}\,\frac{\phi^\dagger(\Sigma^\dagger-\Sigma)\phi}{2i}=\frac{\phi^\dagger\Gamma\phi}{\hbar}. \tag{12}$$

An outgoing wave has the opposite sign. Unitarity of $S$ is therefore conservation of flux.

**Uniform chain.** Let a chain with spacing $a$ and hopping $-t$ have $E=-2t\cos ka$, with $0<ka<\pi$. A semi-infinite half has $\Sigma_\alpha=-te^{ika}$, so

$$\Gamma_\alpha=2t\sin ka=\hbar v/a,\qquad v=\frac{1}{\hbar}\frac{dE}{dk}.$$

For a device with separate end sites 1 and $N$, (8) becomes the Fisher–Lee amplitude $i(\hbar/a)\sqrt{v_Rv_L}\,G_{N1}$. If the device is one site of the chain itself,

$$G=\frac{1}{-2t\cos ka+2te^{ika}}=\frac{1}{2it\sin ka}.$$

Then $i\Gamma_\alpha G=1$. The reflection amplitude is $-1+1=0$ and the transmission amplitude is 1, as a uniform chain requires. In the opposite limit, $\Gamma\to0$ with $G$ finite, $S\to-1$: every wave is reflected.

**Inert directions.** On vectors with $\Gamma x=0$, $S$ acts as $-1$. These are not physical channels. An evanescent lead mode satisfies the retarded and advanced conditions alike, so $\Sigma\phi=\Sigma^\dagger\phi$ and $\Gamma\phi=0$. The physical channels enter $S$ as the flux-weighted vectors $\Gamma^{1/2}\phi$ of the open lead modes, and these span the range of $\Gamma$. The mode vectors $\phi$ themselves need not lie in that range: in a magnetic field they are generally not orthogonal to the evanescent modes.

## F. How unitarity is lost

**Absorption.** Replace $H$ by $H-iK/2$ with $K$ Hermitian. In the Dyson equation this has the effect of $\Sigma\to\Sigma-iK/2$, so (5) becomes $G-G^\dagger=-iG^\dagger(\Gamma+K)G$. The root in $S$ still contains $\Gamma$ alone, and (6) leaves

$$1-S^\dagger S=\Gamma^{1/2}G^\dagger K G\,\Gamma^{1/2}. \tag{13}$$

Positive $K$ removes probability. Adding a small $i\eta$ to $E$ in the device block is the case $K=2\eta$.

**A missing lead.** Let $G$ contain all leads, but put only $\Gamma_k=\Gamma-\Gamma_o$ in the root. The same cancellation is incomplete:

$$1-S_k^\dagger S_k=\Gamma_k^{1/2}G^\dagger\Gamma_oG\,\Gamma_k^{1/2}. \tag{14}$$

With two leads and the right one omitted, the trace of (14) is $\mathrm{Tr}\,\Gamma_RG\Gamma_LG^\dagger=T$. The defect is the probability that left through the omitted contact.

**What the check cannot see.** The proof accepts any Hermitian $H$ and any $\Sigma$ with $\Gamma\ge0$. A wrong barrier height or a wrong lead band structure still gives a unitary $S$. Unitarity tests whether the anti-Hermitian part of the self-energy used in $G$ matches the $\Gamma$ in the root. Dropping the Hermitian part of $\Sigma$ from $G$, for instance, generally changes $T$ but leaves $S$ unitary. Direct matching of lead waves tests more, namely whether $\Sigma$ and $G$ solve the chosen model correctly. With the same $H$ and lead modes it too would repeat a wrong barrier height, so the physical input must be checked against measurement or separate knowledge of the device.

## G. A GaAs quantum wire in a magnetic field

The example is a hard-wall wire in a GaAs two-dimensional electron gas, with rough typical values: effective mass $0.067\,m_e$, width 60 nm, Fermi energy 10 meV and field 1 T. The device section is 120 nm long. It contains a Gaussian obstacle of height 15 meV and range 12 nm, displaced from the centre by 10 nm along and 8 nm across the wire. The field extends through both leads.

On a square lattice of spacing $a=5$ nm the hopping is $t=\hbar^2/(2ma^2)=22.75$ meV. There are $60/5-1=11$ sites across and $120/5+1=25$ slices, so $N=275$. The field enters as a phase $eBay/\hbar$ on hops along the wire, which makes $H$ complex. For real $H$ and symmetric $\Sigma$, $S$ would equal its transpose; here the spectral norm of $S-S^T$ is 1.84 in the gauge used. Another gauge changes this number, but not the moduli $|S_{ij}|$ and $|S_{ji}|$, which differ by up to 0.18. The unitarity error of $S$ is $3.2\times10^{-15}$, so the result does not rest on time-reversal symmetry.

Each lead has two open channels. On this lattice the transmission eigenvalues are 0.943 and 0.013 (close to zero spacing, 0.934 and 0.011): one combination of incoming modes passes almost freely and the other is almost fully reflected. Their sum is

$$T=0.9429+0.0126=0.9555 .$$

A second calculation, with the same lattice Hamiltonian and lead modes, matched the wave function to those modes directly, without self-energies or Green functions. It gave $T=0.9555$ and $R=1.0445$, with sum 2, the number of incoming channels. Inserting the matched waves into (11) tested phases as well as probabilities; the two sides agreed to a relative error of $6.7\times10^{-15}$. Leaving $\Gamma_R$ out of the root gave a trace defect of 0.9555, equal to $T$ as (14) requires.

For two spin directions and small bias at zero temperature, the conductance on this 5 nm lattice is

$$\frac{2e^2}{h}T=77.48\ \mu\mathrm S\times0.9555=74.0\ \mu\mathrm S .$$

**Dwell time and phase breaking.** Let $x=\Gamma^{1/2}\phi$ have unit norm. By (12) the incoming flux is $1/\hbar$, and by (10) the probability stored in the device is $x^\dagger\Gamma^{1/2}G^\dagger G\Gamma^{1/2}x$. Their ratio is the dwell time,

$$\tau_d=\hbar\,x^\dagger\Gamma^{1/2}G^\dagger G\,\Gamma^{1/2}x. \tag{15}$$

Averaged over the four incoming channels of both leads it is 0.83 ps on the 5 nm lattice, and it falls to about 0.78 ps as the spacing goes to zero. Most of this fall is a counting effect, since 25 slices of 5 nm cover 125 nm rather than 120 nm. The dwell time belongs to the chosen section: a 200 nm section has the same $T$ but 1.34 ps. The estimates below use the 5 nm value for the 120 nm section; with 0.78 ps the first-order loss is about 1.56 %. Represent phase breaking, crudely, by uniform absorption $K=\hbar/\tau_\phi$. To first order in $K$, (13) and (15) give a mean loss $\tau_d/\tau_\phi$. For a rough $\tau_\phi=50$ ps, $K=0.0132$ meV and the estimate is $0.826/50=1.65\,\%$. The full defect is $1.64\,\%$; it uses the Green function with absorption included. This model removes the electrons that lose phase, whereas a real wire keeps them and returns them to one of the leads.

**Comparison with a real wire.** The sheet density corresponding to 10 meV in the wide gas, $2.8\times10^{11}$ cm$^{-2}$, is of the usual order for GaAs structures. The obstacle and the hard walls are model choices. Real confinement is smoother, and the potential is set by gates, impurities and screening, which are not computed here. The following changes in $T$ were found from the 5 nm lattice with all other settings fixed. Close to zero spacing the obstacle entry becomes $-0.039$ and the entry for the 6.6 % larger mass becomes $+0.024$.

- Obstacle 10 % higher: $-0.035$, or $-2.7\ \mu$S.
- Mass 3.6 % larger: $+0.013$; 6.6 % larger: $+0.022$. The second value is the in-plane mass increase from $E(1+\alpha E)=\hbar^2k^2/2m$ with a rough $\alpha=0.6$ per eV, for 10 meV of in-plane energy on top of 50 meV of growth-direction energy. The first, $\alpha$ times the total of 60 meV, underestimates it. Both entries hold the Fermi energy at 10 meV. If the electron density of the wide gas is held fixed instead, the heavier mass lowers the Fermi energy and the sign reverses: the change for 6.6 % is then about $-0.025$ close to zero spacing.
- Thermal averaging at 4.2 K: $-0.011$ (about $-0.012$ close to zero spacing); at 1 K: $-0.0006$.
- Lattice spacing halved: $-0.008$; extrapolated to zero spacing: $-0.011$.
- Energy shifted by half a rough spin-orbit splitting of 0.08 meV: $+0.003$.
- Energy shifted by half the Zeeman splitting of 0.025 meV: $+0.0009$.

The two spin entries give the change for one spin direction and omit spin rotation. The other spin shifts the opposite way and changes $T$ by nearly the opposite amount, so in this estimate the conductance summed over spins hardly changes. For impurity scattering, a rough mobility of $10^6$ cm$^2$/Vs gives a transport mean free path of 8.7 μm, and the device length is 1.4 % of it. This path counts collisions by the momentum they remove. Small-angle scattering by remote donors can be much more frequent, and its effect on $T$ is not estimated here. Of the changes in $T$ listed, the obstacle height matters most, but other model inputs matter more. Close to zero spacing, a wire 10 % wider or narrower changes $T$ by $+0.08$ or $-0.19$, an obstacle range 10 % larger by $-0.08$, and a Fermi energy 10 % higher or lower by $+0.06$ or $-0.11$. With the lattice correction of $-0.011$ included, the model conductance is about 73 μS. An obstacle 10 % higher would by itself lower it by about 3 μS, although $S$ is unitary to rounding error in either case.

## H. Implementation

1. Build every $\Sigma_\alpha$ on the retarded branch and form $\Gamma_\alpha$. Eigenvalues negative at rounding level may be set to zero. Larger negative ones violate the assumption $\Gamma_\alpha\ge0$; the advanced branch, for instance, reverses the sign of $\Gamma_\alpha$.
2. Diagonalize the total, $\Gamma=V\,\mathrm{diag}(\gamma_j)V^\dagger$, and use $\Gamma^{1/2}=V\,\mathrm{diag}(\sqrt{\gamma_j})V^\dagger$. If leads share orbitals and transmissions are wanted, use $W$ and (8).
3. Solve for $G$ with the same $E$ and $\Sigma$. Only the block of $G$ on the contact orbitals enters $S$, since $\Gamma^{1/2}$ vanishes elsewhere.
4. Evaluate $\|S^\dagger S-1\|$. If it exceeds rounding error, compare the defect with (13) and (14): the first describes a non-Hermitian term in the device, the second a contact missing from the root. Other inconsistencies also spoil unitarity, for example a root formed at a different energy from $G$, or a sum of separate roots when leads share orbitals.
5. Check $T$ separately against wave matching or a solvable case, such as the uniform chain of section E.

The main computed values are in the numerical output that follows.

## Values computed for the example and the checks

```
A. GENERAL TESTS
largest unitarity error, 20 random 3-lead devices: 2.6e-14
smallest error if separate roots are summed: 1.546
one level: Gamma_L = 0.3 meV, Gamma_R = 0.1 meV, E - level = 0.1 meV
one level: S = 0.6000 +0.8000 i, |S| = 1.0000
one level, stacked S: T = 0.6000, R = 0.4000
B. GaAs WIRE (rough typical parameters)
effective mass: 0.067 m_e; width 60 nm; length 120 nm
Fermi energy: 10.0 meV; magnetic field: 1.0 T
obstacle: height 15.0 meV, Gaussian range 12.0 nm
obstacle centre from wire centre: x = 10.0 nm, y = 8.0 nm
lattice spacing: 5.0 nm; hopping: 22.746 meV
device matrix size N: 275; sites across: 11
sheet density of the wide electron gas: 2.799e+11 cm^-2
open channels per lead: 2
transmission eigenvalues: 0.94291, 0.01259
T, Caroli formula: 0.955506
T, wave matching: 0.955506
R, wave matching: 1.044494
T + R, wave matching: 2.000000
conductance quantum 2e^2/h: 77.481 uS
zero-temperature conductance: 74.03 uS
unitarity error of S: 3.2e-15
relative error of S as map of matched waves: 6.7e-15
norm of S minus its transpose: 1.8355
trace of 1 - S^dagger S, right lead left out: 0.955506
mean dwell time: 0.8261 ps
C. NEGLECTED EFFECTS (rough inputs)
phase-breaking time: 50 ps; absorption K: 0.01316 meV
mean loss 1 - S^dagger S per channel: 1.638 %
dwell time / phase-breaking time: 1.652 %
change of T at 1 K: -0.00058
change of T at 4.2 K: -0.01051
change of T, lattice spacing halved: -0.00808
change of T, obstacle 10 % higher: -0.03508
nonparabolicity: 0.6 per eV; growth-direction energy: 50 meV
mass increase: 3.60 %; change of T: +0.01292
Zeeman splitting (|g| = 0.44): 0.0255 meV
change of T for half the Zeeman splitting: +0.00092
spin-orbit splitting (0.3 meV nm): 0.0796 meV
change of T for half the spin-orbit splitting: +0.00284
mobility: 1e+06 cm2/Vs; mean free path: 8.73 um
device length / mean free path: 1.37 %
```
